# Zero-phonon weight of a quantum-dot exciton coupled to one phonon mode: a program that tests the result

```python
# Result under test: a dot exciton coupled linearly to one phonon mode has
# zero-net-phonon weight W0 = exp(-S(2n+1)) I0(2 S sqrt(n(n+1))).
# S: Huang-Rhys factor; n: thermal occupation; p: net phonons created in
# absorption; W_p: weight of line p. Model tests use the phonon quantum as
# energy unit. The example is a polar dot with Gaussian electron and hole
# densities proportional to exp(-r^2/a^2), with rough CdSe-like material
# values and illustrative radii.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.special import ive, erf


def line_weight(p, S, n):
    x = 2 * S * np.sqrt(n * (n + 1))
    return (np.exp(-S * (2 * n + 1) + x) * ive(abs(p), x)
            * ((n + 1) / n) ** (p / 2))


def diagonalized_lines(S, n, orders, size=160, levels=70):
    """Thermal line weights sorted by the computed transition energies."""
    k = np.arange(size)
    off = np.sqrt(S * k[1:])
    energy, vec = np.linalg.eigh(np.diag(k.astype(float))
                                 + np.diag(off, 1) + np.diag(off, -1))
    m = k[:levels]
    population = (n / (n + 1)) ** m / (n + 1)
    position = energy[None, :] - m[:, None] + S
    weight = population[:, None] * vec[:levels, :] ** 2
    lines = np.array([weight[np.abs(position - p) < 1e-6].sum()
                      for p in orders])
    return lines, vec


def laguerre_values(count, S):
    L = np.ones(count)
    L[1] = 1 - S
    for m in range(1, count - 1):
        L[m + 1] = ((2 * m + 1 - S) * L[m] - m * L[m - 1]) / (m + 1)
    return L


# ---- Line positions and weights from diagonalization
orders = np.arange(-25, 26)
worst = 0.0
for S_test, n_test in [(0.3, 0.2), (1.2, 0.8), (1.2, 1.5)]:
    lines, vectors = diagonalized_lines(S_test, n_test, orders)
    assert abs(lines.sum() - 1) < 1e-8
    formula = np.array([line_weight(p, S_test, n_test) for p in orders])
    worst = max(worst, np.max(np.abs(lines - formula)))
    for t in (0.7, 2.1):
        from_lines = np.sum(lines * np.exp(-1j * orders * t))
        G = np.exp(S_test * ((n_test + 1) * (np.exp(-1j * t) - 1)
                             + n_test * (np.exp(1j * t) - 1)))
        assert abs(from_lines - G) < 1e-8
assert worst < 1e-9

# ---- Diagonal Franck-Condon factors and the hot limit
S_test, n_test = 1.2, 1.5
L = laguerre_values(20, S_test)
diagonal = np.array([vectors[m, m] ** 2 for m in range(20)])
assert np.allclose(diagonal, np.exp(-S_test) * L ** 2, atol=1e-10)
S_hot, n_hot = 1.0, 100.0
m = np.arange(4000)
hot_sum = np.sum((n_hot / (n_hot + 1)) ** m / (n_hot + 1)
                 * np.exp(-S_hot) * laguerre_values(4000, S_hot) ** 2)
hot_limit = 1 / np.sqrt(4 * np.pi * S_hot * n_hot)
assert abs(hot_sum - line_weight(0, S_hot, n_hot)) < 1e-9
assert abs(hot_sum / hot_limit - 1) < 0.01

# ---- Two degenerate modes act as one; many distinct modes lose I0
first, _ = diagonalized_lines(0.5, 0.8, orders)
second, _ = diagonalized_lines(0.7, 0.8, orders)
assert abs(np.sum(first * second[::-1]) - line_weight(0, 1.2, 0.8)) < 1e-9
mode_count = 400
one_of_many, _ = diagonalized_lines(1.2 / mode_count, 0.8, [0])
sharp_many = one_of_many[0] ** mode_count
sharp_limit = np.exp(-1.2 * (2 * 0.8 + 1))
assert abs(sharp_many / sharp_limit - 1) < 0.01


def narrow_continuum_area(S, n, width):
    """Area within half a quantum of the zero line, Gaussian mode density."""
    step = 0.04
    t = np.arange(-9 / width, 9 / width, step)
    sharp = np.exp(-S * (2 * n + 1))
    G = sharp * np.exp(S * np.exp(-(width * t) ** 2 / 2)
                       * ((n + 1) * np.exp(-1j * t) + n * np.exp(1j * t)))
    window = 0.5 / np.pi * np.sinc(0.5 * t / np.pi)
    return sharp + np.sum((G - sharp).real * window) * step


band_area = narrow_continuum_area(1.2, 0.8, 0.03)
assert abs(band_area - line_weight(0, 1.2, 0.8)) < 1e-7

# ---- Example parameters (rough CdSe-like material values)
# The radii are illustrative, and S depends strongly on their ratio: electron
# and hole in one dot with high barriers have nearly equal radii and a much
# smaller S.
quantum = 0.026                  # eV
a_e, a_h = 3.0, 1.5              # nm
eps_inf, eps_static = 6.2, 9.6
mass_e, mass_h = 0.12, 0.45      # free-electron masses
line_energy = 2.3                # eV
density, sound = 5700.0, 3700.0  # kg/m^3, m/s
shift_c, shift_v = -2.0, 1.0     # band-edge shift per volume strain, eV
kB = const.k / const.e
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
kinetic = const.hbar ** 2 / (const.m_e * const.e) * 1e18  # eV nm^2
polar = 1 / eps_inf - 1 / eps_static


def gaussian(r, a):
    return np.exp(-(r / a) ** 2) / (np.pi ** 1.5 * a ** 3)


def coulomb_integral(c_e, c_h):
    """Double integral of f(r) f(r') / |r-r'|, f = c_e rho_e + c_h rho_h."""
    def integrand(r):
        f = c_e * gaussian(r, a_e) + c_h * gaussian(r, a_h)
        potential = c_e * erf(r / a_e) + c_h * erf(r / a_h)
        return 4 * np.pi * r * f * potential
    return quad(integrand, 0, 30, epsabs=1e-12, limit=200)[0]


bracket = 1 / a_e + 1 / a_h - 2 * np.sqrt(2) / np.hypot(a_e, a_h)
relaxation = coulomb * polar * bracket / np.sqrt(2 * np.pi)
electrostatic = 0.5 * coulomb * polar * coulomb_integral(-1, 1)
assert abs(relaxation / electrostatic - 1) < 1e-7
S = relaxation / quantum


def occupation(T):
    return 1 / np.expm1(quantum / (kB * T))


n300 = occupation(300)
W300 = line_weight(0, S, n300)
check300, _ = diagonalized_lines(S, n300, [0])
assert abs(check300[0] - W300) < 1e-9
assert abs(narrow_continuum_area(S, n300, 0.03) - W300) < 1e-7


# ---- Acoustic deformation-potential phonons
def acoustic_integral(power, T):
    """Sum of coupling^2 * (phonon energy)^power * coth, SI units."""
    q_nm = np.linspace(1e-4, 7, 14001)
    q = q_nm * 1e9
    D = const.e * (shift_c * np.exp(-(q_nm * a_e) ** 2 / 4)
                   - shift_v * np.exp(-(q_nm * a_h) ** 2 / 4))
    energy = const.hbar * sound * q
    integrand = (q ** 2 / (2 * np.pi ** 2) * const.hbar * q
                 / (2 * density * sound) * D ** 2 * energy ** power
                 / np.tanh(energy / (2 * const.k * T)))
    return simpson(integrand, x=q)


exponent10 = acoustic_integral(-2, 10)
exponent300 = acoustic_integral(-2, 300)
variance300 = acoustic_integral(0, 300)
rms300 = np.sqrt(variance300) / const.e
square = quad(lambda r: 4 * np.pi * r ** 2 * (shift_c * gaussian(r, a_e)
              - shift_v * gaussian(r, a_h)) ** 2, 0, 30, limit=200)[0]
compliance = const.k * 300 / (density * sound ** 2)
classical_variance = compliance * square * 1e27 * const.e ** 2
classical_exponent = (compliance / (const.hbar * sound) ** 2 * const.e ** 2
                      * coulomb_integral(shift_c, -shift_v) * 1e9
                      / (4 * np.pi))
assert abs(variance300 / classical_variance - 1) < 0.01
assert abs(exponent300 / classical_exponent - 1) < 0.01


# ---- Phonon mixing of s with p states, harmonic confinement
# Lowest order in the coupling, without electron-hole Coulomb interaction: the
# result gives the scale of the mixing, not an accurate value at 300 K.
def sp_coupling(a):
    return np.sqrt(coulomb * polar * quantum / (6 * np.sqrt(2 * np.pi) * a))


def mixing_per_orbital(g, gap, n):
    return g ** 2 * ((n + 1) / (gap + quantum) ** 2
                     + n / (gap - quantum) ** 2)


def sp_coupling_real_space(a):
    """Coupling from the self-energy of the s-p transition density."""
    def integrand(r):
        slope = (2 / (np.sqrt(np.pi) * a) * np.exp(-(r / a) ** 2) / r
                 - erf(r / a) / r ** 2)
        return -4 * np.pi / 3 * r ** 3 * gaussian(r, a) * slope
    value = quad(integrand, 1e-6, 12 * a, limit=200)[0]
    return np.sqrt(0.5 * coulomb * polar * quantum * value)


gap_e = kinetic / (mass_e * a_e ** 2)
gap_h = kinetic / (mass_h * a_h ** 2)
g_e, g_h = sp_coupling(a_e), sp_coupling(a_h)
for a, g in ((a_e, g_e), (a_h, g_h)):
    assert abs(sp_coupling_real_space(a) / g - 1) < 1e-5


def diagonalized_mixing(g, gap, n, size=50, levels=20):
    ladder = np.diag(np.sqrt(np.arange(1, size)), 1)
    phonons = quantum * np.diag(np.arange(size))
    coupling = g * (ladder + ladder.T)
    H = np.block([[phonons, coupling],
                  [coupling, phonons + gap * np.eye(size)]])
    _, vec = np.linalg.eigh(H)
    total = 0.0
    for level in range(levels):
        state = vec[:, np.argmax(np.abs(vec[level, :]))]
        total += ((n / (n + 1)) ** level / (n + 1)
                  * np.sum(state[size:] ** 2))
    return total


weak = g_h / 20
assert abs(diagonalized_mixing(weak, gap_h, n300)
           / mixing_per_orbital(weak, gap_h, n300) - 1) < 0.02


def total_mixing(T):
    n = occupation(T)
    return (3 * mixing_per_orbital(g_e, gap_e, n),
            3 * mixing_per_orbital(g_h, gap_h, n))


# ---- Cubic photon-energy factor in emission (p phonons left behind)
p_range = np.arange(-12, 13)
weights = np.array([line_weight(p, S, n300) for p in p_range])
cubic = weights * (line_energy - p_range * quantum) ** 3
emission_fraction = cubic[p_range == 0][0] / cubic.sum()

# ---- Output
print(f"largest line-weight error, formula vs diagonalization: {worst:.1e}")
print(f"hot test S={S_hot:.0f}, n={n_hot:.0f}: level sum {hot_sum:.5f}, "
      f"limit {hot_limit:.5f}")
print(f"S=1.2, n=0.8: W0 = {line_weight(0, 1.2, 0.8):.5f}")
print(f"  narrow continuum, band area = {band_area:.5f}")
print(f"  {mode_count} distinct modes, sharp line = {sharp_many:.5f}")
print(f"  exp(-S(2n+1)) = {sharp_limit:.5f}")
print(f"LO quantum = {quantum * 1e3:.1f} meV")
print(f"a_e = {a_e:.1f} nm, a_h = {a_h:.1f} nm")
print(f"eps_inf = {eps_inf:.1f}, eps_static = {eps_static:.1f}")
print(f"1/eps_inf - 1/eps_static = {polar:.5f}")
print(f"e^2/(4 pi eps0) = {coulomb:.5f} eV nm")
print(f"length bracket = {bracket:.5f} 1/nm")
print(f"relaxation energy = {relaxation * 1e3:.3f} meV")
print(f"Huang-Rhys factor S = {S:.4f}")
for T in (10, 77, 300):
    n = occupation(T)
    x = 2 * S * np.sqrt(n * (n + 1))
    print(f"T = {T} K: n = {n:.4g}, Bessel argument = {x:.4g}")
    print(f"  exp factor = {np.exp(-S * (2 * n + 1)):.4f}, "
          f"I0 = {ive(0, x) * np.exp(x):.4f}, "
          f"W0 = {line_weight(0, S, n):.4f}")
print(f"300 K: W(+1) = {line_weight(1, S, n300):.4f}, "
      f"W(-1) = {line_weight(-1, S, n300):.4f}")
pedestal = W300 - np.exp(-S * (2 * n300 + 1))
print(f"300 K: pedestal part of W0, narrow undamped band = {pedestal:.4f}")
print(f"density = {density:.0f} kg/m^3, sound speed = {sound:.0f} m/s")
print(f"band-edge shifts: c {shift_c:.1f} eV, v {shift_v:.1f} eV")
print(f"acoustic exponent: 10 K {exponent10:.4f}, 300 K {exponent300:.4f}")
print(f"acoustic sharp fraction: 10 K {np.exp(-exponent10):.4f}, "
      f"300 K {np.exp(-exponent300):.4f}")
print(f"acoustic rms width at 300 K = {rms300 * 1e3:.3f} meV")
print(f"half LO quantum = {quantum * 500:.1f} meV")
print(f"masses: electron {mass_e:.2f}, hole {mass_h:.2f} m_e")
print(f"s-p gaps: electron {gap_e * 1e3:.1f}, hole {gap_h * 1e3:.1f} meV")
print(f"s-p couplings: electron {g_e * 1e3:.2f}, hole {g_h * 1e3:.2f} meV")
for T in (10, 77, 300):
    mix_e, mix_h = total_mixing(T)
    print(f"lowest-order p-state mixing at {T} K: electron {mix_e:.4f}, "
          f"hole {mix_h:.4f}, sum {mix_e + mix_h:.4f}")
print(f"line energy = {line_energy:.2f} eV")
print(f"300 K emission fraction with cubic factor = {emission_fraction:.4f}")
print("success")
```

Output:

```
largest line-weight error, formula vs diagonalization: 3.9e-16
hot test S=1, n=100: level sum 0.02809, limit 0.02821
S=1.2, n=0.8: W0 = 0.19567
  narrow continuum, band area = 0.19567
  400 distinct modes, sharp line = 0.04439
  exp(-S(2n+1)) = 0.04416
LO quantum = 26.0 meV
a_e = 3.0 nm, a_h = 1.5 nm
eps_inf = 6.2, eps_static = 9.6
1/eps_inf - 1/eps_static = 0.05712
e^2/(4 pi eps0) = 1.43996 eV nm
length bracket = 0.15673 1/nm
relaxation energy = 5.143 meV
Huang-Rhys factor S = 0.1978
T = 10 K: n = 7.881e-14, Bessel argument = 1.111e-07
  exp factor = 0.8205, I0 = 1.0000, W0 = 0.8205
T = 77 K: n = 0.02028, Bessel argument = 0.0569
  exp factor = 0.8140, I0 = 1.0008, W0 = 0.8146
T = 300 K: n = 0.5767, Bessel argument = 0.3773
  exp factor = 0.6531, I0 = 1.0359, W0 = 0.6766
300 K: W(+1) = 0.2074, W(-1) = 0.0758
300 K: pedestal part of W0, narrow undamped band = 0.0234
density = 5700 kg/m^3, sound speed = 3700 m/s
band-edge shifts: c -2.0 eV, v 1.0 eV
acoustic exponent: 10 K 0.0784, 300 K 2.0947
acoustic sharp fraction: 10 K 0.9246, 300 K 0.1231
acoustic rms width at 300 K = 1.584 meV
half LO quantum = 13.0 meV
masses: electron 0.12, hole 0.45 m_e
s-p gaps: electron 70.6, hole 75.3 meV
s-p couplings: electron 6.88, hole 9.74 meV
lowest-order p-state mixing at 10 K: electron 0.0153, hole 0.0277, sum 0.0430
lowest-order p-state mixing at 77 K: electron 0.0170, hole 0.0307, sum 0.0477
lowest-order p-state mixing at 300 K: electron 0.0654, hole 0.1113, sum 0.1767
line energy = 2.30 eV
300 K emission fraction with cubic factor = 0.6810
success
```
